QUESTION

An electron passes between two traps in a model memory oxide. In the initial state i it sits on trap 1, in the final state f on trap 2. The oxide has an electronic polarisation, which follows the electron at once, and a slow lattice polarisation, which does not. Let ε_op be the relative permittivity with the slow part frozen and ε_s the relative permittivity with both parts relaxed, with ε_s > ε_op > 1.

(a) Derive the free energy of a state with an arbitrary slow polarisation P.
(b) Find the slow polarisation of lowest initial-state free energy at which the two diabatic states have equal free energy, and from it the activation free energy ΔG*.
(c) Repeat the derivation by a different method.
(d) State what each route assumes.
(e) Evaluate the result for two traps whose charge lies on spherical shells.

CONVENTIONS AND RESULT

SI units are used. D_i and D_f are ε₀ times the Coulomb fields that the trap charges of the two states would produce in vacuum. They are curl-free, and their divergence is the trap charge density. P, D and E are vector fields, P² means P·P, and every volume integral runs over all space. All fields fall off at large distance fast enough for surface terms to vanish. ΔG₀ is the free energy of the relaxed final state minus that of the relaxed initial state. ΔG* is counted from the relaxed initial state.

Let

c₀ = 1/ε_op − 1/ε_s
N = ∫ |D_f − D_i|² dV, with N > 0
λ = c₀ N/(2ε₀).

The results to be shown are

W[P] = ∫ ( P²/(2ε₀c₀) − P·D/ε₀ ) dV
P* = c₀ [ D_i + m (D_i − D_f) ]
−(2m + 1) λ = ΔG₀
ΔG* = m² λ.

Here W[P] is the part of the free energy that depends on P, for trap charges with field D. The number m says which fictitious charge distribution the slow polarisation P* would be in equilibrium with.

ROUTE A: ENERGY FUNCTIONAL AND LAGRANGE MULTIPLIER

A1. Elimination of the electronic polarisation

Write the total polarisation as p_e + p_n, the electronic part plus the lattice part, both curl-free. In a uniform unbounded oxide, ε₀E + p_e + p_n has the same divergence as D, and both fields are curl-free. Their difference has neither divergence nor curl and vanishes at infinity, so it is zero:

ε₀E = D − p_e − p_n.

The response is taken as linear and local, with susceptibilities χ_e = ε_op − 1 and χ_n = ε_s − ε_op. The free energy is then the field energy plus two quadratic restoring terms:

U = (1/ε₀) ∫ [ (D − p_e − p_n)²/2 + p_e²/(2χ_e) + p_n²/(2χ_n) ] dV.

The coefficients are the right ones, because setting the variations to zero gives p_e = ε₀χ_e E and p_n = ε₀χ_n E. With both parts relaxed the relative permittivity is 1 + χ_e + χ_n = ε_s. With p_n held fixed, the response to a change of D has relative permittivity 1 + χ_e = ε_op.

The electronic part relaxes at fixed p_n. Setting the variation with respect to p_e to zero gives

p_e/χ_e = D − p_e − p_n, hence p_e = (1 − 1/ε_op)(D − p_n).

This field is curl-free, as required. Inserted into U, it turns the first two terms into (D − p_n)²/(2ε_op), so that

U = (1/ε₀) ∫ [ (D − p_n)²/(2ε_op) + p_n²/(2χ_n) ] dV.

The total polarisation is now

p_e + p_n = (1 − 1/ε_op) D + p_n/ε_op.

The first term is what the electrons alone would give. The second is the contribution of the lattice, including the electronic response to it. This second term is the slow polarisation of the problem:

P = p_n/ε_op.

Put p_n = ε_op P into U. The cross term becomes −P·D. The coefficient of P² is

(ε_op²/2) [ 1/ε_op + 1/(ε_s − ε_op) ] = ε_op ε_s / [2(ε_s − ε_op)] = 1/(2c₀).

Therefore

U = ∫ D²/(2ε₀ε_op) dV + W[P], with W[P] = ∫ ( P²/(2ε₀c₀) − P·D/ε₀ ) dV.

The first integral does not depend on P. It joins the local trap energy in a constant, called A_i or A_f for the two states.

A2. The two diabatic free energies

The two states share the same P but have different D:

F_i[P] = A_i + ∫ ( P²/(2ε₀c₀) − P·D_i/ε₀ ) dV
F_f[P] = A_f + ∫ ( P²/(2ε₀c₀) − P·D_f/ε₀ ) dV.

Completing the square gives

F_i[P] = G_i + (1/(2ε₀c₀)) ∫ |P − c₀D_i|² dV, with G_i = A_i − (c₀/(2ε₀)) ∫ D_i² dV,

and the same expression with f in place of i. The relaxed states have P = c₀D_i and P = c₀D_f, and ΔG₀ = G_f − G_i.

A3. Minimum on the crossing surface

The transfer is taken to occur where F_i[P] = F_f[P]. The difference of the two functionals is linear in P, because the quadratic terms cancel:

F_f − F_i = A_f − A_i − (1/ε₀) ∫ P·(D_f − D_i) dV.

Introduce a multiplier and call it −m. The functional to be made stationary is

F_i − m (F_f − F_i) = (1 + m) F_i − m F_f.

For a curl-free variation δP the condition reads

(1/ε₀) ∫ δP · [ P/c₀ − (1 + m) D_i + m D_f ] dV = 0.

The bracket is itself curl-free, so δP may be chosen equal to it. The integral of its square then vanishes, and so does the bracket:

P* = c₀ [ (1 + m) D_i − m D_f ] = c₀ [ D_i + m (D_i − D_f) ].

This stationary point is the minimum. Let P be any other field on the crossing surface. Expanding about P* gives

F_i[P] − F_i[P*] = (1/(2ε₀c₀)) ∫ |P − P*|² dV + (m/ε₀) ∫ (D_i − D_f)·(P − P*) dV.

Both fields satisfy the same linear constraint, so the last integral is zero. What remains is positive unless P = P*.

A4. Barrier and value of m

The displacements of P* from the two relaxed polarisations are

P* − c₀D_i = m c₀ (D_i − D_f)
P* − c₀D_f = (1 + m) c₀ (D_i − D_f).

Insert them into the completed squares of A2:

F_i[P*] − G_i = m² c₀N/(2ε₀) = m² λ
F_f[P*] − G_f = (1 + m)² λ.

The first line is ΔG* = m²λ. Equality of F_i and F_f at P* demands

m² λ = ΔG₀ + (1 + m)² λ, hence ΔG₀ = −(2m + 1) λ.

Solving for m and inserting the result gives

m = −(1 + ΔG₀/λ)/2 and ΔG* = (λ + ΔG₀)²/(4λ).

ROUTE B: REVERSIBLE CHARGING AND ORTHOGONAL DECOMPOSITION

This route starts from the work of changing charges in a medium of known permittivity. It uses no functional of the polarisation and no multiplier.

B1. Preparing a non-equilibrium state

Start from the relaxed initial state, with charge field D_i. Choose any fictitious charge distribution and call its field D′. Two isothermal reversible steps lead to a state with the true charges of state i but with the slow polarisation that suits D′.

Step 1. Change the charges slowly from D_i to D′. Both polarisations follow, so E = D/(ε₀ε_s) at every stage. The work of a small change of charge is ∫ E·dD dV, and the total is

w₁ = (1/(2ε₀ε_s)) ∫ (D′² − D_i²) dV.

Step 2. Freeze the slow polarisation and change the charges back from D′ to D_i. The electronic part alone now responds to the change, so

E = D′/(ε₀ε_s) + (D − D′)/(ε₀ε_op).

With d = D_i − D′ the work is

w₂ = (1/ε₀) ∫ [ D′·d/ε_s + d²/(2ε_op) ] dV.

Since D_i = D′ + d, step 1 can be written as

w₁ = −(1/(ε₀ε_s)) ∫ [ D′·d + d²/2 ] dV.

In the sum the terms in D′·d cancel:

w₁ + w₂ = (1/(2ε₀)) (1/ε_op − 1/ε_s) ∫ d² dV = (c₀/(2ε₀)) ∫ |D′ − D_i|² dV.

The charges at the end are those at the start. The local trap energy has therefore returned to its first value, and w₁ + w₂ is the free energy of the non-equilibrium state above the relaxed one.

B2. The functional recovered

Define P as the total polarisation minus (1 − 1/ε_op) times the charge field. At the end of step 1 the total polarisation is (1 − 1/ε_s)D′, so

P = (1 − 1/ε_s) D′ − (1 − 1/ε_op) D′ = c₀D′.

In step 2 the total polarisation changes by (1 − 1/ε_op)(D − D′). The subtracted term changes by the same amount, and P stays at c₀D′. Replacing D′ by P/c₀ in the work gives

w₁ + w₂ = (1/(2ε₀c₀)) ∫ |P − c₀D_i|² dV = W[P] + (c₀/(2ε₀)) ∫ D_i² dV,

where W[P] is taken with D = D_i. Apart from a constant independent of P, this is the functional stated at the start. Every curl-free P can be reached, because D′ = P/c₀ is the field of some charge distribution.

B3. The crossing condition as geometry

The same cycle, started from the relaxed final state, gives the free energy of state f with the same slow polarisation. Equality of the two diabatic free energies reads

(c₀/(2ε₀)) ∫ |D′ − D_i|² dV = ΔG₀ + (c₀/(2ε₀)) ∫ |D′ − D_f|² dV.

Split D′ into a part along the line through D_i and D_f and a remainder T:

D′ = D_i + z (D_i − D_f) + T, with ∫ T·(D_i − D_f) dV = 0.

Such a split exists for every D′, with z = (1/N) ∫ (D′ − D_i)·(D_i − D_f) dV. With τ = (c₀/(2ε₀)) ∫ T² dV the theorem of Pythagoras gives

free energy of i above its relaxed state = z² λ + τ
free energy of f above its relaxed state = (1 + z)² λ + τ.

The crossing condition becomes

z² λ + τ = ΔG₀ + (1 + z)² λ + τ.

The remainder τ drops out, so the condition fixes z at one value, called m:

−(2m + 1) λ = ΔG₀.

T is still free. The free energy of state i on the crossing surface is m²λ + τ, and τ is positive unless T = 0. The minimum therefore lies at T = 0, where

D′ = D_i + m (D_i − D_f), P* = c₀D′, ΔG* = m² λ.

These are the results of route A.

WHAT EACH ROUTE ASSUMES

Both routes assume the following.
1. The oxide is uniform, isotropic and unbounded, and it also fills the region of the trap charges.
2. Its response is linear and local, with the same ε_op and ε_s in both charge states.
3. The slow polarisation is classical and curl-free. The electronic polarisation is relaxed at each slow configuration.
4. The charge distributions of the two diabatic states are fixed and do not depend on P.
5. The transfer takes place where the two diabatic free energies are equal, and no coupling energy between the states lowers the crossing.

Route A assumes in addition that the free energy is a sum of field energy and separate quadratic restoring terms for the two polarisations. The two permittivities then follow from the two susceptibilities.

Route B needs no such division of the energy. It assumes instead that the charges can be varied continuously and reversibly at constant temperature, that the slow polarisation can be frozen without work, and that ε_s governs the first step and ε_op the second.

EVALUATION FOR TWO SHELL-LIKE TRAPS

Let the electron be spread evenly over a spherical shell of radius a₁ on trap 1 or a₂ on trap 2. The centres are a distance L apart, with L ≥ a₁ + a₂. The difference field D_f − D_i belongs to a charge +e on shell 1 and −e on shell 2. Hence N/(2ε₀) is the vacuum field energy of this pair.

Self terms. A shell of radius a has no field inside and e/(4πr²) outside, so its energy is

(1/(2ε₀)) ∫ from a to ∞ of [e/(4πr²)]² 4πr² dr = e²/(8πε₀a).

Cross term. Take r from the centre of shell 1. Gauss's law gives the flux of the second field through a sphere of radius r from the charge inside it. The fraction g(r) of shell 2 that lies inside is 0 for r < L − a₂ and 1 for r > L + a₂. In between it is

g(r) = [ r² − (L − a₂)² ]/(4La₂).

The field of shell 1 begins at r = a₁, and a₁ ≤ L − a₂. The cross term is therefore −e²/(4πε₀) times

∫ g(r)/r² dr = a₂/[L(L + a₂)] + 1/(L + a₂) = 1/L.

The first term comes from the range between L − a₂ and L + a₂, the second from larger r. Altogether

λ = c₀ (e²/(4πε₀)) [ 1/(2a₁) + 1/(2a₂) − 1/L ].

Numbers. All parameters of the model oxide are assumed: ε_op = 4.0, ε_s = 20, a₁ = 0.3 nm, a₂ = 0.4 nm, L = 1.5 nm and ΔG₀ = −0.2 eV. They give

c₀ = 0.200
λ = 0.648 eV
m = −0.346
ΔG* = 0.0774 eV
barrier of the reverse transfer, (1 + m)²λ = 0.277 eV.

The reverse barrier exceeds the forward one by −ΔG₀, as the crossing condition requires.

Meaning of m. The field D_i + m(D_i − D_f) = (1 + m)D_i − mD_f belongs to a charge −(1 + m)e on trap 1 and me on trap 2. With the value of m above, these charges are −0.654 e and −0.346 e. The slow polarisation at the crossing is thus the one that would suit an electron divided between the traps in these proportions.

Check by charging. Let K = e²/(4πε₀). For these fictitious charges the works of steps 1 and 2 are

w₁ = (K/ε_s) [ (1 + m)²/(2a₁) + m²/(2a₂) − m(1 + m)/L − 1/(2a₁) ]
w₂ = (K/ε_s) [ −m(1 + m)/a₁ − m²/a₂ + m(1 + 2m)/L ] + m²λ/(c₀ε_op).

Their values are w₁ = −0.0470 eV and w₂ = 0.124 eV. The sum is 0.0774 eV, equal to m²λ.

Special cases. For ΔG₀ = 0 the formula gives m = −1/2 and ΔG* = λ/4, and P* lies midway between the two relaxed polarisations. For ΔG₀ = −λ it gives m = 0 and no barrier, and P* is the relaxed polarisation of the initial state. For ΔG₀ < −λ, m is positive and ΔG* = (λ + ΔG₀)²/(4λ) grows again as ΔG₀ becomes more negative.